## Valley degeneracy and the thermoelectric quality factor

### Premises and conventions

SI units are used; $e>0$ is the elementary charge and electrons carry $-e$. Electron energies $\varepsilon$ and the chemical potential $\mu$ are measured from the conduction-band edge, and $\eta=\mu/k_BT$. The derivation rests on these premises.

1. The conduction band has $N_v$ equivalent ellipsoidal parabolic valleys whose edges lie at the same energy. This coincidence of edges is what band convergence means here. With $\mathbf k$ measured from the valley centre,
$$\varepsilon=\frac{\hbar^2}{2}\left(\frac{k_l^2}{m_l}+\frac{k_{t1}^2+k_{t2}^2}{m_t}\right).$$
For n-type silicon $N_v=6$, with two valleys on each cubic axis. Holes are left out.
2. Electrons scatter from longitudinal acoustic phonons alone, within their own valley and without spin flip. The coupling is $\Xi\,\nabla\!\cdot\mathbf u$, with a scalar deformation potential $\Xi$ and displacement $\mathbf u$.
3. The phonons are those of an isotropic elastic continuum of density $\rho$ and longitudinal elastic constant $C_l$, so $\omega_q^2=(C_l/\rho)q^2$. They stay in local equilibrium.
4. Phonon energies are small compared with $k_BT$ and with the electron energy, and the leading order is kept. Scattering is then elastic, and both the phonon occupation $n_q$ and $n_q+1$ are replaced by $k_BT/\hbar\omega_q$.
5. The response is linear in the electric field and in the gradients. The lattice thermal conductivity $\kappa_L$ does not depend on $\eta$.

Two masses are needed, the density-of-states mass of one valley and the inertial mass:
$$m_b=(m_lm_t^2)^{1/3},\qquad \frac{3}{m_I}=\frac1{m_l}+\frac2{m_t}.$$

### Step 1: density of states of one valley

The surface of energy $\varepsilon$ is an ellipsoid with semi-axes $\sqrt{2m_i\varepsilon}/\hbar$. It encloses the $k$-space volume $(4\pi/3)(2m_b\varepsilon)^{3/2}/\hbar^3$. Dividing by $8\pi^3$ and differentiating with respect to $\varepsilon$ gives the density of states per volume, per spin and per valley:
$$g(\varepsilon)=\frac{(2m_b)^{3/2}\sqrt{\varepsilon}}{4\pi^2\hbar^3}.$$

### Step 2: scattering rate

In a crystal of volume $V$ a phonon mode contributes to $\mathbf u$ with amplitude $\sqrt{\hbar/(2\rho V\omega_q)}$, and the divergence supplies a factor of modulus $q$. A given final state $\mathbf k'$ is reached by one absorption and one emission process. The sum of their squared matrix elements is
$$\frac{\Xi^2q^2\hbar}{2\rho V\omega_q}\,(2n_q+1)\;\to\;\frac{\Xi^2q^2\hbar}{2\rho V\omega_q}\,\frac{2k_BT}{\hbar\omega_q}=\frac{\Xi^2k_BT}{VC_l}.$$
The wave vector $q$ has dropped out. Fermi's golden rule therefore gives
$$W(\mathbf k,\mathbf k')=\frac{2\pi}{\hbar}\frac{\Xi^2k_BT}{VC_l}\,\delta(\varepsilon-\varepsilon').$$
Summing over final states of the same valley and spin, which replaces $V^{-1}\sum_{\mathbf k'}\delta(\varepsilon-\varepsilon')$ by $g(\varepsilon)$, yields
$$\frac1{\tau(\varepsilon)}=\frac{2\pi\,\Xi^2k_BT}{\hbar C_l}\,g(\varepsilon).$$
Hence the product of the density of states and the relaxation time is independent of energy and of mass:
$$2g\tau=\frac{\hbar C_l}{\pi\Xi^2k_BT}. \tag{1}$$

### Step 3: solution of the Boltzmann equation

Write $f=f_0+f_1$, where $f_0$ is the local Fermi function. For an electric field $\boldsymbol{\mathcal E}$, the linearised drift terms are
$$\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\mathbf v\cdot\mathbf X,\qquad \mathbf X=e\mathbf E^*+\frac{\varepsilon-\mu}{T}\nabla T,\qquad \mathbf E^*=\boldsymbol{\mathcal E}+\frac{\nabla\mu}{e}.$$
Because $W$ is symmetric, the products of occupations in the collision term cancel, leaving
$$\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\,[f_1(\mathbf k')-f_1(\mathbf k)].$$
Try $f_1=-\tau(-\partial f_0/\partial\varepsilon)\,\mathbf v\cdot\mathbf X$. In each valley this function is odd in $\mathbf k$, whereas $W$ depends on $\mathbf k'$ through its energy, which is even. The first term therefore sums to zero and the collision term equals $-f_1/\tau$. The trial function solves the linearised equation, even though the valleys are anisotropic.

Define, with the sum running over valleys,
$$K_n=\sum_{\text{valleys}}2\int\frac{d^3k}{8\pi^3}\,\tau v_x^2(\varepsilon-\mu)^n\left(-\frac{\partial f_0}{\partial\varepsilon}\right).$$
For fields and gradients along $x$, the electric current density and the heat current density are
$$J=e\left(K_0eE^*+\frac{K_1}{T}\frac{dT}{dx}\right),\qquad J_Q=-\left(K_1eE^*+\frac{K_2}{T}\frac{dT}{dx}\right).$$
The conductivity follows at uniform temperature. The Seebeck coefficient, defined by $E^*=S\,dT/dx$, and the electronic thermal conductivity follow at $J=0$:
$$\sigma=e^2K_0,\qquad S=-\frac{K_1}{eTK_0},\qquad \kappa_e=\frac1T\left(K_2-\frac{K_1^2}{K_0}\right).$$

### Step 4: average over the anisotropic valleys

The scaling $k_i=\sqrt{m_i}\,w_i$ turns the energy ellipsoid into a sphere. On it, each term $m_iv_i^2/2$ has the average $\varepsilon/3$, so $\langle v_i^2\rangle=2\varepsilon/(3m_i)$. Along $x$, two of the six valleys have mass $m_l$ and four have mass $m_t$. Therefore
$$\sum_{\text{valleys}}\langle v_x^2\rangle=\frac{2\varepsilon}{3}\left(\frac2{m_l}+\frac4{m_t}\right)=N_v\,\frac{2\varepsilon}{3m_I}.$$
The cubic arrangement gives the same sum along $y$ and $z$. Other values of $N_v$ obey the last form if their valleys are also distributed equally over the three cubic axes.

Insert this sum and equation (1) into $K_n$, and set $x=\varepsilon/k_BT$ and $f_0=1/(1+e^{x-\eta})$:
$$K_n=\frac{2\hbar C_lN_v}{3\pi m_I\Xi^2}(k_BT)^n\int_0^\infty x(x-\eta)^n\left(-\frac{df_0}{dx}\right)dx. \tag{2}$$
The factor $1/k_BT$ in (1) has cancelled against the one factor $k_BT$ from the velocity average.

### Step 5: the figure of merit and its material parameter

Let
$$I_n=\int_0^\infty x^{n+1}\left(-\frac{df_0}{dx}\right)dx=(n+1)!\,\mathcal F_n(\eta),\qquad \mathcal F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}.$$
The first equality for $\mathcal F_n$ follows by integration by parts. In particular, $I_0=\ln(1+e^\eta)$, $I_1=2\mathcal F_1$ and $I_2=6\mathcal F_2$. Expanding the powers of $x-\eta$ in (2) gives
$$\sigma=\sigma_0I_0,\qquad S=-\frac{k_B}{e}s,\qquad s=\frac{I_1}{I_0}-\eta,\qquad \kappa_e=\left(\frac{k_B}{e}\right)^2\sigma_0T\lambda,$$
$$\sigma_0=\frac{2\hbar C_lN_ve^2}{3\pi m_I\Xi^2},\qquad \lambda=I_2-\frac{I_1^2}{I_0}.$$
The terms containing $\eta$ cancel in $\lambda$, since
$$I_2-2\eta I_1+\eta^2I_0-\frac{(I_1-\eta I_0)^2}{I_0}=I_2-\frac{I_1^2}{I_0}.$$

Substitution into $zT=S^2\sigma T/(\kappa_L+\kappa_e)$ and division by $\kappa_L$ give
$$zT=\frac{B\,s^2I_0}{1+B\lambda},\qquad B=\left(\frac{k_B}{e}\right)^2\frac{\sigma_0T}{\kappa_L}.$$
The quality factor is therefore
$$\boxed{B=\frac{2k_B^2\hbar\,T\,N_vC_l}{3\pi\,m_I\,\Xi^2\,\kappa_L}} \tag{3}$$

All material parameters enter $zT$ through $B$, while doping enters through $\eta$. At fixed $\eta$,
$$\frac{\partial(zT)}{\partial B}=\frac{s^2I_0}{(1+B\lambda)^2}.$$
This derivative is positive if $s\neq0$. To see that $s>0$, consider $sI_0=\int_0^\infty x(x-\eta)(-df_0/dx)\,dx$. For $\eta\le0$ the integrand is positive at every $x>0$. For $\eta>0$, write $x(x-\eta)=(x-\eta)^2+\eta(x-\eta)$. The first part contributes a positive integral. In the second, the interval from $0$ to $2\eta$ contributes zero because $-df_0/dx$ is even about $\eta$, and the remainder is positive.

The function $zT(\eta)$ tends to zero at both ends. For $\eta\to-\infty$, $s^2I_0$ behaves as $\eta^2e^\eta$; for $\eta\to\infty$, it behaves as $\pi^4/(9\eta)$. Since $\lambda\ge0$ by the Cauchy–Schwarz inequality, the denominator is at least 1. A maximum over doping therefore exists. If $B$ is raised while $\eta$ stays at the old optimum, $zT$ already rises, so the new maximum is larger than the old one.

### Step 6: which mass cancels

The electron density is $n=N_v\int2gf_0\,d\varepsilon=N_c\mathcal F_{1/2}(\eta)$, with
$$N_c=2\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2},\qquad m_d=N_v^{2/3}m_b.$$
In the nondegenerate limit $\eta\to-\infty$, both $I_0$ and $\mathcal F_{1/2}$ tend to $e^\eta$. The mobility $\sigma/(en)$ then tends to
$$\mu_0=\frac{\sigma_0}{eN_c}=\frac{2\sqrt{2\pi}\,e\hbar^4C_l}{3\,m_Im_b^{3/2}(k_BT)^{3/2}\Xi^2}.$$
Accordingly,
$$B=\frac{k_B^2T}{e\kappa_L}\,N_c\mu_0.$$
Here $N_c\propto N_vm_b^{3/2}T^{3/2}$ and $\mu_0\propto m_I^{-1}m_b^{-3/2}T^{-3/2}$. The density-of-states mass $m_b$ cancels, but the inertial mass $m_I$ remains. Scaling $m_l$ and $m_t$ by a common factor $a$ thus changes $B$ by $1/a$. At fixed $m_I$, $C_l$, $\Xi$, $\kappa_L$ and $T$, the quality factor is proportional to $N_v$.

This proportionality depends on premise 2. Suppose instead that elastic scattering into each other valley has a constant squared matrix element, $r$ times the intravalley one. Each final valley has the same $g(\varepsilon)$, and its in-scattering sum again vanishes by parity. The total rate is multiplied by $1+(N_v-1)r$, so
$$B\propto\frac{N_v}{1+(N_v-1)r}.$$
For $r=0$ this is the result (3); for $r=1$ the gain from valley number disappears.

### Numerical illustration: a six-valley model of n-type silicon

The temperature is 300 K. The elastic constants are the compiled values listed by Oses (2018): $C_{11}$ = 165.64 GPa, $C_{12}$ = 63.94 GPa and $C_{44}$ = 79.51 GPa. The compiled thermal conductivity listed by the Ioffe Institute, 130 W/(m K), is assigned to $\kappa_L$. The source rows state no temperature for these four values; the model uses them at the temperature above.

The remaining parameters are assumed: $m_l/m_e$ = 0.9, $m_t/m_e$ = 0.2 and $\Xi$ = 9 eV, where $m_e$ is the free-electron mass. The results below therefore belong to the model.

The isotropic continuum needs one elastic constant. It is assigned the average over directions $\mathbf n$ of the stiffness for a displacement parallel to the wave vector,
$$C(\mathbf n)=C_{11}\sum_in_i^4+2(C_{12}+2C_{44})\sum_{i<j}n_i^2n_j^2.$$
With $\langle n_i^4\rangle=1/5$ and $\langle n_i^2n_j^2\rangle=1/15$ for $i\ne j$,
$$C_l=\frac{3C_{11}+2C_{12}+4C_{44}}5.$$
This gives $C_l$ = 189 GPa. The masses are $m_b/m_e$ = 0.330 and $m_I/m_e$ = 0.270.

The formulas of steps 5 and 6 then give:

| Quantity | Model value |
|---|---|
| $\sigma_0$ | 1.27 × 10⁶ S/m |
| $N_c$ | 2.86 × 10¹⁹ cm⁻³ |
| $\mu_0$ | 2780 cm²/(V s) |
| $B$ | 0.0218 |
| $B/N_v$, contribution per valley | 0.00363 |

Maximising $zT$ over $\eta$ at this $B$ gives $\eta$ = 0.481, which corresponds to an electron density of 3.15 × 10¹⁹ cm⁻³. The Seebeck coefficient there is −1.77 × 10⁻⁴ V/K, and the maximum is $zT$ = 0.0842.